# Flattening a Conduction Band with Parabolic Grades and a Charge Dipole

Donors can be placed in a graded heterojunction so that its conduction edge stays flat. How many go into each half of the grade depends on the bulk doping and on one further density,

$$N=\frac{4\varepsilon\,\Delta E_c}{e^2L^2},$$

where $\Delta E_c$ is the conduction-band step, $L$ the total length of the grade and $\varepsilon$ the absolute permittivity. If the composition follows two joined parabolas and the net charge is $-eN$ in one half and $+eN$ in the other, the conduction edge is flat. The density $N$ counts net charge. It is not the donor density, because the mobile electrons carry charge too.

## Setting and signs

Let $x$ run across the junction. The material at $x<0$ has the lower conduction edge and the material at $x>L$ the higher one. The bare edge $E_b(x)$ is the edge that the composition alone would give, without any electrostatic potential:

$$E_b=\Delta E_c\,g(x),\qquad g=\begin{cases}2x^2/L^2,&0<x<L/2\\ 1-2(1-x/L)^2,&L/2<x<L\end{cases}$$

with $g=0$ below the grade and $g=1$ above it. At $x=L/2$ both pieces equal $1/2$, and both have slope $2/L$. At $x=0$ and $x=L$ the slope is zero. Value and slope are therefore continuous everywhere, and only the curvature jumps.

An electron has charge $-e$ with $e>0$, so a potential $\phi$ shifts its energy by $-e\phi$. The actual edge is

$$E_c(x)=E_b(x)-e\phi(x).$$

The charge density $\rho(x)$ is averaged over the plane of the junction, and the field vanishes far from the grade. The permittivity is uniform unless stated otherwise.

## First derivation: from the flat edge to the charge

Suppose that $E_c$ is constant. Then $e\phi=E_b+\text{const}$, and two derivatives remove the constant. Poisson's equation, $(\varepsilon\phi')'=-\rho$, gives

$$\rho(x)=-\frac1e\,\frac{d}{dx}\!\left(\varepsilon\frac{dE_b}{dx}\right).\tag{1}$$

This holds for any grade and for a permittivity that varies with composition. For uniform $\varepsilon$ it reduces to $\rho=-\varepsilon E_b''/e$. The second derivative of $2x^2/L^2$ is $4/L^2$, and that of $1-2(1-x/L)^2$ is $-4/L^2$. Hence

$$\rho=\begin{cases}-4\varepsilon\Delta E_c/(eL^2)=-eN,&0<x<L/2\\ +4\varepsilon\Delta E_c/(eL^2)=+eN,&L/2<x<L.\end{cases}$$

Since $E_b'$ has no jump, no charged sheet is needed at the ends or at the joint.

This shows that the charge is necessary. To see that it is sufficient, insert it into the actual edge:

$$E_c''=E_b''-e\phi''=E_b''+\frac{e\rho}{\varepsilon}=0.$$

$E_c$ is then a straight line. Its slope is zero outside the grade, where neither composition nor potential varies, so it is zero throughout.

The sign has a direct reading. The composition pushes electrons back toward $x<0$. Positive charge on the high-edge side and negative charge on the low-edge side make a field that pulls them toward $x>L$ with equal strength at each point.

The shape of the grade fixes the shape of the charge. A linear grade, for example, has $E_b'=\Delta E_c/L$ inside and zero outside. Its slope jumps up at $x=0$ and down at $x=L$, so equation (1) demands two charged sheets, with number per area $\varepsilon\Delta E_c/(e^2L)$, negative at $x=0$ and positive at $x=L$. Among grades with uniform $\varepsilon$, two uniform slabs of charge require two parabolas, because constant charge means constant curvature.

## Second derivation: from the charge to the grade

Now start with the charge and assume nothing about flatness. Put density $-eN$ in $0<x<L/2$ and $+eN$ in $L/2<x<L$, with $N$ unknown. A sheet at $s$ with charge $\rho(s)\,ds$ per area has field $\rho\,ds/(2\varepsilon)$ pointing away from it on both sides. Its potential is therefore $-\rho\,ds\,|x-s|/(2\varepsilon)$. Summing the sheets,

$$\phi(x)=\frac{eN}{2\varepsilon}\left[\int_0^{L/2}|x-s|\,ds-\int_{L/2}^{L}|x-s|\,ds\right].$$

The bracket, called $B(x)$, has to be worked out in four regions.

For $x<0$, $|x-s|=s-x$ in both integrals:

$$B=\left(\frac{L^2}{8}-\frac{xL}{2}\right)-\left(\frac{3L^2}{8}-\frac{xL}{2}\right)=-\frac{L^2}{4}.$$

For $0<x<L/2$, the first integral splits at $s=x$:

$$B=\frac{x^2}{2}+\frac{(L/2-x)^2}{2}-\left(\frac{3L^2}{8}-\frac{xL}{2}\right)=x^2-\frac{L^2}{4}.$$

For $L/2<x<L$, the second integral splits instead:

$$B=\left(\frac{xL}{2}-\frac{L^2}{8}\right)-\frac{(x-L/2)^2+(L-x)^2}{2}=\frac{L^2}{4}-(L-x)^2.$$

For $x>L$ both integrals have $|x-s|=x-s$, and $B=+L^2/4$.

The potential is constant on each side, so the field outside is zero, as it must be for a neutral pair of slabs. Measured from the low-edge side, the potential rises by

$$\phi(x)-\phi(0)=\frac{eN}{2\varepsilon}\begin{cases}x^2,&0<x<L/2\\ L^2/2-(L-x)^2,&L/2<x<L\end{cases}\tag{2}$$

and in total by $eNL^2/(4\varepsilon)$. To cancel the band step, $e$ times the total rise must equal $\Delta E_c$:

$$\frac{e^2NL^2}{4\varepsilon}=\Delta E_c\quad\Rightarrow\quad N=\frac{4\varepsilon\Delta E_c}{e^2L^2}.$$

This condition concerns the two ends only. For flatness in between, the bare edge has to equal $e[\phi(x)-\phi(0)]$. With $e^2N/(2\varepsilon)=2\Delta E_c/L^2$, equation (2) gives $2\Delta E_c\,x^2/L^2$ in the lower half and $\Delta E_c[1-2(1-x/L)^2]$ in the upper half. These are the two parabolas.

The same potential gives the size of the built-in field. Its magnitude peaks at the joint:

$$|\phi'(L/2)|=\frac{eN}{\varepsilon}\frac L2=\frac{2\Delta E_c}{eL}.$$

Each slab holds $NL/2=2\varepsilon\Delta E_c/(e^2L)$ charges per area. The slab centres are $L/2$ apart, so the dipole moment per area is $e(NL/2)(L/2)=\varepsilon\Delta E_c/e$, independent of $L$. Making the grade shorter leaves the dipole moment fixed, while the field grows as $1/L$ and the charge density as $1/L^2$.

If all the charge is multiplied by a factor $s$, linearity gives $E_c=(1-s)E_b$ up to a constant. With the charge held at that value, a 10% shortfall leaves $0.1\,\Delta E_c$, and a reversed dipole doubles the step. If the right dipole is combined with an abrupt composition step at $L/2$, the ends still align. But the potential energy has then fallen by $\Delta E_c/2$ on reaching the step, which leaves a notch of depth $\Delta E_c/2$ followed by a spike of equal height.

## What each derivation assumes

Both treat the charge as smooth in the plane and take a local band edge that follows composition. The first presupposes a flat edge and reads off the charge. It needs only the local form of Poisson's equation, so it covers any grade and a varying $\varepsilon$. The second presupposes two uniform slabs and finds the grade that they can cancel. Its sheet potential requires uniform $\varepsilon$, but it shows separately what aligns the ends, namely the dipole moment, and what removes the structure between them, namely the shape.

Neither says where the charge comes from. That takes electron statistics.

## From net charge to donors

Let $N_D$ be the density of ionised donors and $n$ that of conduction electrons, so that $\rho=e(N_D-n)$. In equilibrium the Fermi level $\mu$ is constant. If the edge is flat and the effective mass uniform, $n$ has the same value $n_0$ everywhere. The donor density must then be

$$N_D=n_0-N\ \text{(lower half)},\qquad N_D=n_0+N\ \text{(upper half)},$$

and $n_0$ outside the grade. A negative value in the lower half would call for acceptors. They are unnecessary if $N\le n_0$, that is, if

$$L\ge L_{\min}=2\sqrt{\frac{\varepsilon\Delta E_c}{e^2n_0}}.$$

At $L=L_{\min}$ the lower half is undoped and the upper half holds $2n_0$ donors per volume.

When the mass also varies, a flat edge no longer means uniform $n$. With $N_c(x)\propto m(x)^{3/2}$ the effective density of states, $F_{1/2}$ the normalised Fermi integral, and $\mu$ measured from the flat edge, equation (1) gives

$$N_D(x)=N_c(x)F_{1/2}\!\left(\frac{\mu}{k_BT}\right)-\frac{1}{e^2}\frac{d}{dx}\!\left(\varepsilon\frac{dE_b}{dx}\right).\tag{3}$$

## What uniform doping would leave

With uniform donors $n_0$ and equal masses, the distant edges align anyway: neutrality demands $n=n_0$ on both sides, hence equal $\mu-E_c$. Electrons move until their own dipole has cancelled the step. What the designed doping removes is the local ripple $u(x)$ of $E_c$ about its distant value.

For small $u$, $n\simeq n_0-(dn/d\mu)\,u$, since raising the edge lowers the density. Then

$$u''=E_b''+\frac{e\rho}{\varepsilon}=E_b''+\frac{e^2}{\varepsilon}(n_0-n)=E_b''+\frac{u}{\lambda^2},\qquad \lambda^2=\frac{\varepsilon}{e^2\,dn/d\mu}.$$

The decaying response to a unit point source in $u''-u/\lambda^2$ is $-(\lambda/2)e^{-|x|/\lambda}$, whose slope jumps by 1 at the source. Thus

$$u(x)=-\frac{\lambda}{2}\int E_b''(s)\,e^{-|x-s|/\lambda}\,ds.$$

At $x=L/4$, with $a=L/(4\lambda)$, the lower half contributes $(4\Delta E_c/L^2)\,2\lambda(1-e^{-a})$ to the integral. The upper half, at distances from $L/4$ to $3L/4$, contributes $-(4\Delta E_c/L^2)\,\lambda(e^{-a}-e^{-3a})$. Together,

$$u(L/4)=-\frac{4\Delta E_c\lambda^2}{L^2}\left(1-\tfrac32e^{-a}+\tfrac12e^{-3a}\right),\tag{4}$$

and $u(3L/4)$ is the opposite. For $L\gg4\lambda$ the ripple falls as $4\Delta E_c\lambda^2/L^2$, and a long grade hardly needs the designed doping, because the electrons supply the dipole themselves. For $L\ll4\lambda$ the bracket tends to $3a^2/2$, so $|u(L/4)|\to3\Delta E_c/8$ if the step is small enough for linear screening. This is the distance of the bare edge at $L/4$, which is $\Delta E_c/8$, from its midpoint value $\Delta E_c/2$: the screening length is then too long for the electrons to follow the composition inside the grade. The extremes of $u$ then lie near the ends of the grade and approach $\pm\Delta E_c/2$. A step of 0.16 eV, as in the case below, is too large for this limit, and its hump in a short grade is higher than its dip is deep.

## A worked case

Take $\Delta E_c=0.16$ eV, $L=30$ nm, mean relative permittivity 12.6, $n_0=6\times10^{17}$ cm$^{-3}$ and $T=300$ K. With $\varepsilon_0/e=0.05526$ V$^{-1}$nm$^{-1}$,

$$N=\frac{4(0.05526)(12.6)(0.16)}{30^2}\ \text{nm}^{-3}=4.95\times10^{17}\ \text{cm}^{-3}.$$

The donors are $1.05\times10^{17}$ cm$^{-3}$ in the lower half and $1.095\times10^{18}$ cm$^{-3}$ in the upper. Each slab has a net $7.4\times10^{11}$ charges per cm$^2$. The peak field is $2(0.16\ \text{V})/(30\ \text{nm})=0.107$ MV/cm, below a rough breakdown field of 0.4 MV/cm. Since $N\propto L^{-2}$, the shortest grade without acceptors, for uniform mass and permittivity, is $30\sqrt{4.95/6}\approx27$ nm, so this design lies just inside the limit.

Direct summation of charge sheets tests the electrostatics. The spread of the edge is 160 meV without the dipole, zero to rounding with it, 16 meV with 0.9 of it and 320 meV with its sign reversed.

The electrons respond, however. Poisson's equation was solved with semiclassical Fermi–Dirac electrons, keeping $L$, $n_0$ and the mass fixed (here $0.067\,m_e$, which gives $\mu=20.7$ meV and $\lambda=6.64$ nm). The results are:

- With the designed donors, the edge is flat to rounding.
- With $N$ 10% too small in both slabs, the largest deviation is 1.8 meV. The 16 meV of the fixed-charge estimate was a step between the two ends. The electrons remove that step and leave only a local ripple.
- With the same grade but uniform donors, the edge runs from $-16.0$ to $+19.3$ meV.
- With an abrupt step and uniform donors, there is a spike of 98.7 meV and a notch of $-61.3$ meV.

For the third case $a=1.13$, and equation (4) gives a ripple of magnitude 16.7 meV at $L/4$ and $3L/4$, which lie near the extremes but not exactly at them. The full solution is lopsided because $n$ rises faster than linearly with $\mu-E_c$, so electrons screen a dip more strongly than a hump. Halving the 0.1 nm mesh moves the spike by about 0.001 meV.

## What an electron wave sees

For a flat edge and uniform mass, the envelope equation has no $x$-dependent term. A plane wave crosses without reflection. At normal incidence and energy $k_BT=25.9$ meV above the distant edge, the computed transmission is 0.025 for the abrupt junction and 0.845 for the uniformly doped grade. These profiles come from semiclassical electron densities, which leave out confinement in the notch. With densities built self-consistently from the wave functions, the spike of the abrupt junction is about 6 meV lower, and the two transmissions become about 0.034 and 0.83.

If the mass rises along the grade from $0.067$ to $0.084\,m_e$ while the edge stays flat, a weak reflection of $4.5\times10^{-7}$ remains at this energy. Its form follows to leading order in the mass change. Continuity of $\psi$ and $\psi'/m$ at a small step gives the amplitude $-\delta v/(2v)$, with $v\propto m^{-1/2}$ at fixed energy, hence $\delta m/(4m)$. Adding the steps with their round-trip phases,

$$|r|\simeq\frac{\Delta m}{4m}\left|\int g'(x)e^{2ikx}dx\right|=\frac{\Delta m}{4m}\left[\frac{\sin(kL/2)}{kL/2}\right]^2.$$

The last step uses the fact that $g'$ is a triangle of unit area, the convolution of two boxes of width $L/2$. The factor vanishes when $L$ equals one wavelength. At the energy used here, $kL/2$ rises from 3.2 to 3.6 along the grade as the mass grows, close to the zero at $\pi$. The reflection is therefore far below $(\Delta m/4m)^2\approx3\times10^{-3}$. So near a zero the formula does not give the value itself, because corrections of higher order in $\Delta m$ are no longer small beside the leading term.

The mass matters in another way. The momentum along the plane is conserved, so an electron with transverse energy $k_BT$ on the light side has $k_BT(1-m_{\rm lo}/m_{\rm hi})=5.2$ meV less of it on the heavy side. A flat band edge is therefore not a level path for every electron.

## Beside a real junction

The numbers are rough typical values for n-type GaAs joined to AlGaAs with about 20% aluminium. Three departures have been sized.

- **Mass.** If the simple donors $n_0\mp N$ are kept while the mass rises to $0.084\,m_e$, the edge deviates by up to 12.3 meV. The heavier side has more states, so the same density needs a smaller $\mu-E_c$ and the edge sits higher. Equation (3) cures this by raising the bulk donors on that side to $8.4\times10^{17}$ cm$^{-3}$. With it the computed deviation is below 0.001 meV as long as the electron density follows the local mass, as equation (3) assumes. Electron waves do not follow it exactly, which leaves a ripple of about 0.1 meV. These figures count one parabolic valley. With typical valley positions, the higher L and X valleys at 20% aluminium hold about 6% as many electrons again at this Fermi level. This moves the edge by about 2 meV unless those electrons are added to the first term of equation (3).
- **Permittivity.** A fall from 12.9 to 12.3 across the grade, at fixed mass, gives 0.37 meV, which equation (3) also removes.
- **Random donors.** Donors are discrete. For random positions at density $n_0$ and a screened potential energy of magnitude $(e^2/4\pi\varepsilon r)e^{-r/\lambda}$ from each, the variance is
$$n_0\!\int_0^\infty\!\left(\frac{e^2}{4\pi\varepsilon r}\right)^{\!2}e^{-2r/\lambda}\,4\pi r^2dr=2\pi n_0\lambda\left(\frac{e^2}{4\pi\varepsilon}\right)^{\!2},$$
a root-mean-square potential of 18 meV. This is a rough estimate: it assumes linear screening, although on average fewer than one donor lies within a screening length.

These 18 meV are about as large as the ripple that the designed doping removes from the uniformly doped grade. With the designed donors in place of a uniform density, the same estimate gives about 8 meV at $L/4$ and 24 meV at $3L/4$. The edge is flat only in its average over the plane, and with random donors even this average is flat only to about 1 meV in a semiclassical estimate, because the electron density is not linear in the potential and the disorder is stronger in the upper half. For these numbers the gain over an abrupt junction is clear, whereas the further gain from redistributing the donors within the grade is comparable with the disorder. Deep donor (DX) levels in AlGaAs are not included, and for these numbers they are not a small correction. Commonly quoted positions put the level roughly 5 to 25 meV above the conduction edge at 20% aluminium, close to or below the Fermi level of 20.7 meV used here. Well under half of the donors on the high-edge side would then be ionised. The worked case assumes full ionisation, which is a fair approximation only at lower aluminium content: near 10%, about 80% or more of the donors remain ionised at the same Fermi level.

The valence band pays for the alignment of the conduction edges. The bare junction has a valence step of 0.09 eV, with the edge lower on the high-gap side. The potential that removes the conduction step lowers the valence edge there by another 0.16 eV. The whole gap difference, 0.25 eV, becomes a barrier to holes entering from the low-gap side. With equal masses, uniform donors lead to the same distant barrier, because the electrons then supply the same dipole. With the two masses used above, uniform donors make it about 12 meV lower. The designed doping keeps this barrier to holes and removes the remaining ripple in the path of the electrons.

The design needs ionised donors and a grade long enough for the available doping. A modest current does not by itself upset the charge balance. With uniform mass and mobility, the edge and the Fermi level tilt together and $n$ stays at $n_0$. If the mobility changes across the grade, the field changes too, and $n$ must shift slightly to support that change. In a drift-diffusion calculation with the mobility halved across the grade, a field of 1 kV/cm on the low-edge side shifts $n$ by about 0.5%. Fields strong enough to heat the electrons are outside this treatment. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
Conduction step dEc: 0.16 eV
Valence step dEv of the bare junction: 0.09 eV
Grade length L: 30 nm
Relative permittivity, low-edge side: 12.9
Relative permittivity, high-edge side: 12.3
Relative permittivity, mean used: 12.6
Mass, low-edge side: 0.067 m_e
Mass, high-edge side: 0.084 m_e
Bulk electron density n0: 6e+17 cm^-3
Net charge number density N: 4.952e+17 cm^-3
Sheet density N*L/2: 7.427e+11 cm^-2
Peak built-in field: 0.1067 MV/cm
Rough breakdown field, for scale: 0.4 MV/cm
Donors, lower half: 1.048e+17 cm^-3
Donors, upper half: 1.095e+18 cm^-3
Shortest L without acceptors: 27.25 nm
Sheet sum: edge spread, full dipole: 5.6e-14 meV
Sheet sum: edge spread, no dipole: 160 meV
Sheet sum: edge spread, 0.9 dipole: 16 meV
Sheet sum: edge spread, reversed: 320 meV
Abrupt step plus dipole: spike: 80 meV
Abrupt step plus dipole: notch: -80 meV
Band density Nc, low-edge side: 4.352e+17 cm^-3
Fermi level above flat edge: 20.67 meV
Screening length: 6.64 nm
Designed doping: largest deviation: 2.0e-12 meV
N 10% low, screened: deviation: 1.76 meV
Grade, uniform doping: maximum: 19.3 meV
Grade, uniform doping: minimum: -16.0 meV
Linear-screening ripple at L/4: 16.7 meV
Abrupt, uniform doping: spike: 98.7 meV
Abrupt, uniform doping: notch: -61.3 meV
Mesh spacing: 0.1 nm
Shift of spike on halving mesh: 1.4e-03 meV
Shift of ripple on halving mesh: 1.2e-04 meV
Transmission at kT, abrupt: 0.025
Transmission at kT, grade only: 0.845
Reflection at kT, flat, mass graded: 4.5e-07
Neglected mass change: deviation: 12.3 meV
Neglected eps change: deviation: 0.37 meV
Corrected doping: deviation: 5.6e-05 meV
Corrected donors, bulk high side: 8.423e+17 cm^-3
Transverse-energy shift at kT: 5.2 meV
Random-donor rms potential: 18.1 meV
Nonparabolic mass rise at 1.5 kT: 4.8 %
Donor Bohr radius: 10.0 nm
Mott measure n0^(1/3)*a (metal > 0.26): 0.84
Valence step after flattening: 0.25 eV
```
